# Charge Loss from a Flat Trap Band: Gumbel Edge and Euler Shift: test program

```python
"""
Thermal emission from a flat distribution of trap depths.

Result under test: traps of depth E, filled at time zero, emit at the rate
nu*exp(-E/kT). With E_d = kT*ln(nu*t) the occupancy is the cumulative Gumbel
function exp(-exp(-(E-E_d)/kT)). For a flat density between E_LOW and E_HIGH
the remaining charge equals that of a sharp edge at E_d + gamma*kT, where
gamma is Euler's constant, apart from bounded terms due to the band edges.

Units: eV, nm, s, K; charge in electrons; field in V/nm (= 10 MV/cm).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, exp1

KB = sc.k / sc.e                               # eV/K
EPS0 = sc.epsilon_0 / sc.e * 1e-9              # electrons/(V nm)
HBAR2_M = sc.hbar**2 / (sc.m_e * sc.e) * 1e18  # eV nm^2
GAMMA = np.euler_gamma

# Example parameters (rough typical values)
E_LOW, E_HIGH = 0.8, 1.8       # trap depths, eV
T_BAKE, T_USE = 398.15, 328.15 # K
NU_BAKE = 1e12                 # 1/s at T_BAKE
TIME = 1e4                     # s
TRAPS_CM3 = 5e17               # filled traps, cm^-3
D_NIT, D_OX = 40.0, 10.0       # nm
EPS_NIT, EPS_OX, EPS_OPT = 7.5, 3.9, 4.0
MASS = 0.5                     # tunnelling and band mass / electron mass
F_GATE_EDGE = 0.02             # V/nm, nitride field at the blocking oxide
WIDTH = E_HIGH - E_LOW


def integrate(func, nodes):
    """Adaptive quadrature over consecutive intervals."""
    return sum(quad(func, a, b, epsabs=1e-14, epsrel=1e-11, limit=200)[0]
               for a, b in zip(nodes[:-1], nodes[1:]))


def occupancy(E, t, T, nu):
    return np.exp(-nu * t * np.exp(-E / (KB * T)))


def band_nodes(t, T, nu):
    kt = KB * T
    centre = kt * np.log(nu * t)
    inner = [centre + s * kt for s in (-5, -2, 0, 2, 6, 15)]
    return [E_LOW] + [e for e in inner if E_LOW < e < E_HIGH] + [E_HIGH]


def remaining(t, T, nu):
    """Integral of the occupancy over the band, in eV."""
    return integrate(lambda E: occupancy(E, t, T, nu), band_nodes(t, T, nu))


kT = KB * T_BAKE
E_d = kT * np.log(NU_BAKE * TIME)
E_eff = E_d + GAMMA * kT

# Rate equation integrated in time against the Gumbel form
for z in (-1.0, 0.0, 1.0, 3.0):
    rate = NU_BAKE * np.exp(-(E_d + z * kT) / kT)
    sol = solve_ivp(lambda t, f: -rate * f, (0, TIME), [1.0],
                    rtol=1e-10, atol=1e-13)
    assert abs(sol.y[0, -1] - np.exp(-np.exp(-z))) < 1e-7


def level(fill):
    """Depth, relative to E_d in kT, at which the occupancy equals fill."""
    return brentq(lambda z: occupancy(E_d + z * kT, TIME, T_BAKE, NU_BAKE)
                  - fill, -5, 10, xtol=1e-13)


half_level = level(0.5)
width_10_90 = level(0.9) - level(0.1)
assert abs(half_level + np.log(np.log(2))) < 1e-9
assert abs(width_10_90 - np.log(np.log(10) / np.log(10 / 9))) < 1e-9

# Shift from areas of the smeared edge; Euler's constant from harmonic sums
n = 10**6
gamma_sum = np.sum(1 / np.arange(1, n + 1)) - np.log(n) - 1 / (2 * n)
lost_above = integrate(lambda E: 1 - occupancy(E, TIME, T_BAKE, NU_BAKE),
                       [E_d, E_d + 3 * kT, E_d + 10 * kT, E_d + 35 * kT])
kept_below = integrate(lambda E: occupancy(E, TIME, T_BAKE, NU_BAKE),
                       [E_d - 8 * kT, E_d - 2 * kT, E_d])
shift_num = (lost_above - kept_below) / kT
assert abs(shift_num - gamma_sum) < 1e-8

# Flat band: quadrature, exponential integrals, and error bounds near edges
for t in (0.03, 1.0, TIME, 1e8, 1e10, 5e10):
    x_a = NU_BAKE * t * np.exp(-E_LOW / kT)
    x_b = NU_BAKE * t * np.exp(-E_HIGH / kT)
    direct = remaining(t, T_BAKE, NU_BAKE)
    assert abs(direct - kT * (exp1(x_b) - exp1(x_a))) < 1e-10
    law = E_HIGH - kT * np.log(NU_BAKE * t) - GAMMA * kT
    error = (direct - law) / kT
    assert -np.exp(-x_a) / x_a - 1e-8 < error < x_b + 1e-8
    # emission current from the sum over traps
    current = integrate(lambda E: NU_BAKE * np.exp(-E / kT)
                        * occupancy(E, t, T_BAKE, NU_BAKE),
                        band_nodes(t, T_BAKE, NU_BAKE))
    assert abs(current * t / kT - (np.exp(-x_b) - np.exp(-x_a))) < 1e-7
edge_error = error   # last case lies at the deep band edge: law must fail
assert edge_error > 0.3

# Random trap depths and random emission times
rng = np.random.default_rng(7)
depth = rng.uniform(E_LOW, E_HIGH, 2_000_000)
wait = rng.exponential(size=depth.size) * np.exp(depth / kT) / NU_BAKE
frac_random = np.mean(wait > TIME)
frac_sharp = (E_HIGH - E_d) / WIDTH
frac = remaining(TIME, T_BAKE, NU_BAKE) / WIDTH
frac_law = (E_HIGH - E_eff) / WIDTH
assert abs(frac_random - frac_law) < 0.002       # over five standard errors
assert abs(frac_random - frac_sharp) > 0.015

# Non-flat (Gaussian) density: averaging of sharp edges, then its expansion
MID, SIG = 1.5, 0.25


def gauss(E):
    return np.exp(-(E - MID)**2 / (2 * SIG**2)) / (SIG * np.sqrt(2 * np.pi))


def sharp_charge(E):
    return 0.5 * erfc((E - MID) / (SIG * np.sqrt(2)))


def gauss_remaining(centre, kt):
    nodes = [centre + s * kt for s in (-6, -2, 0, 3, 10, 30)]
    nodes += [e for e in (1.6, 2.0, 2.5, 4.0) if e > nodes[-1]]
    return integrate(lambda E: gauss(E) * np.exp(-np.exp(-(E - centre) / kt)),
                     nodes)


averaged = integrate(lambda z: np.exp(-z - np.exp(-z))
                     * sharp_charge(E_d + z * kT), [-6, -2, 0, 3, 10, 40])
assert abs(averaged - gauss_remaining(E_d, kT)) < 1e-9
errors = []
for kt in (0.004, 0.002):
    edge = 1.3
    slope = -(edge - MID) / SIG**2 * gauss(edge)
    approx = sharp_charge(edge) - np.pi**2 / 12 * kt**2 * slope
    errors.append(gauss_remaining(edge - GAMMA * kt, kt) - approx)
order_ratio = errors[0] / errors[1]
assert 7.0 < order_ratio < 9.5                   # third order in kT

# Equivalent time at the temperature of use, nu proportional to T^2
NU_USE = NU_BAKE * (T_USE / T_BAKE)**2
kT_use = KB * T_USE
t_use_sharp = np.exp(E_d / kT_use) / NU_USE
t_use = np.exp(E_eff / kT_use - GAMMA) / NU_USE
log_t_root = brentq(lambda s: remaining(np.exp(s), T_USE, NU_USE)
                    - frac * WIDTH, np.log(1e5), np.log(1e10), xtol=1e-11)
assert abs(log_t_root - np.log(t_use)) < 1e-4
time_factor = np.exp(log_t_root) / t_use_sharp
assert abs(time_factor - np.exp(GAMMA * (T_BAKE / T_USE - 1))) < 1e-3

# Electrostatics of the uniformly charged nitride
sheet = TRAPS_CM3 * 1e-21 * D_NIT                # electrons/nm^2
v_fb = sheet / EPS0 * (D_OX / EPS_OX + D_NIT / (2 * EPS_NIT))
rho = sheet / D_NIT
v_num = quad(lambda s: rho * s / (EPS0 * EPS_NIT), 0, D_NIT)[0] \
    + rho * D_NIT / (EPS0 * EPS_OX) * D_OX
assert abs(v_fb - v_num) < 1e-9
F_max = F_GATE_EDGE + sheet / (EPS0 * EPS_NIT)   # at the silicon side
bias = (F_GATE_EDGE * EPS_NIT / EPS_OX * D_OX
        + 0.5 * (F_GATE_EDGE + F_max) * D_NIT)
current_Acm2 = sheet * 1e14 * sc.e * kT / (WIDTH * TIME)

# Neglected effects: retrapping during the sweep to silicon
Nc = 2 * (MASS * sc.m_e * sc.k * T_BAKE / (2 * np.pi * sc.hbar**2))**1.5 / 1e6
v_th = np.sqrt(8 * sc.k * T_BAKE / (np.pi * MASS * sc.m_e)) * 100   # cm/s
sigma = NU_BAKE / (Nc * v_th)
capture = sigma * v_th * TRAPS_CM3 * (1 - frac)
DRIFT = 1e6                                       # cm/s, rough
retrap = capture * (D_NIT / 2 * 1e-7) / DRIFT

# Tunnelling from traps near silicon (WKB through the tilted barrier)
NU_TUN = 1e13                                     # 1/s, rough


def wkb(z):
    return 2 * quad(lambda s: np.sqrt(2 * MASS * max(E_eff - F_max * s, 0)
                                      / HBAR2_M), 0, z)[0]


front = brentq(lambda z: wkb(z) - np.log(NU_TUN * TIME), 0.1, 12.0)

# Poole-Frenkel lowering, checked on the Coulomb barrier itself
pf = np.sqrt(F_max / (np.pi * EPS_OPT * EPS0))
top = minimize_scalar(lambda r: 1 / (4 * np.pi * EPS_OPT * EPS0 * r)
                      + F_max * r, bounds=(0.1, 20), method="bounded")
assert abs(top.fun - pf) < 1e-7

# Phonon-assisted tunnelling: best energy gain against tunnelling loss
pat = HBAR2_M * F_max**2 / (24 * MASS * kT**3)    # ln of gain at best energy
best = minimize_scalar(lambda e: -(e / kT - 4 / 3 * np.sqrt(2 * MASS / HBAR2_M)
                                  * e**1.5 / F_max),
                       bounds=(1e-6, E_eff), method="bounded")
assert abs(-best.fun - pat) < 1e-6

# Hole injection from silicon over the valence-band step
HOLE_STEP = 1.8                                   # eV, rough
richardson = 4 * np.pi * sc.m_e * sc.k**2 * sc.e / sc.h**3
j_hole = richardson * T_BAKE**2 * np.exp(-(HOLE_STEP - pf / 2) / kT)
hole_fraction = j_hole * TIME / sc.e * 1e-18 / sheet

# A finished cell: escape through a tunnel oxide against recapture
D_TUN, STEP, D_CELL = 4.0, 1.05, 6.0              # nm, eV, nm
passing = np.exp(-2 * D_TUN * np.sqrt(2 * MASS * STEP / HBAR2_M)) \
    + np.exp(-STEP / kT)
escape_ratio = v_th / (2 * D_CELL * 1e-7) * passing / capture

print(f"Trap band: {E_LOW} to {E_HIGH} eV; nu = {NU_BAKE:.1e} 1/s")
print(f"Temperature = {T_BAKE} K; time = {TIME:.1e} s")
print(f"Filled traps = {TRAPS_CM3:.1e} cm^-3 = {sheet*1e14:.2e} cm^-2")
print(f"Nitride {D_NIT} nm (eps {EPS_NIT}); oxide {D_OX} nm (eps {EPS_OX})")
print(f"kT = {kT:.5f} eV; ln(nu t) = {np.log(NU_BAKE*TIME):.4f}")
print(f"Sharp demarcation energy E_d = {E_d:.4f} eV")
print(f"Shift / kT from quadrature = {shift_num:.8f}")
print(f"Euler constant from harmonic sum = {gamma_sum:.8f}")
print(f"Shift gamma kT = {GAMMA*kT:.5f} eV; exp(gamma) = {np.exp(GAMMA):.4f}")
print(f"Shifted edge = {E_eff:.4f} eV")
for z in (-2, -1, 0, 1, 2, 4):
    f_z = occupancy(E_d + z * kT, TIME, T_BAKE, NU_BAKE)
    print(f"Occupancy at E_d {z:+d} kT = {f_z:.5f}")
print(f"Half-filled level = E_d + {half_level:.4f} kT")
print(f"10-90 % width = {width_10_90:.4f} kT = {width_10_90*kT:.4f} eV")
print(f"Standard deviation of edge = {np.pi/np.sqrt(6)*kT:.4f} eV")
print(f"Remaining fraction, sharp edge at E_d = {frac_sharp:.5f}")
print(f"Remaining fraction, shifted edge = {frac_law:.5f}")
print(f"Remaining fraction, quadrature = {frac:.5f}")
print(f"Remaining fraction, random emission = {frac_random:.4f}")
for t in (1e2, 1e6):
    print(f"Remaining fraction at {t:.0e} s = "
          f"{remaining(t, T_BAKE, NU_BAKE)/WIDTH:.5f}")
print(f"Loss per decade of time = {kT*np.log(10)/WIDTH:.5f} of charge")
print(f"Time with x=1 at shallow edge = {np.exp(E_LOW/kT)/NU_BAKE:.3e} s")
print(f"Time with x=1 at deep edge = {np.exp(E_HIGH/kT)/NU_BAKE:.3e} s")
print(f"Law error at 5e10 s = {edge_error:.3f} kT (x_b = {x_b:.3f})")
print(f"Gaussian density: error ratio on halving kT = {order_ratio:.2f}")
print(f"Initial flat-band shift = {v_fb:.4f} V")
print(f"Flat-band shift left: sharp {v_fb*frac_sharp:.4f} V, "
      f"true {v_fb*frac:.4f} V")
print(f"Emission current at {TIME:.0e} s = {current_Acm2:.3e} A/cm2")
print(f"Use temperature = {T_USE} K; nu there = {NU_USE:.3e} 1/s")
print(f"Equivalent use time: sharp {t_use_sharp:.3e} s, true {t_use:.3e} s")
print(f"True use time = {t_use/sc.year:.3f} years; factor {time_factor:.4f}")
print(f"Initial nitride field = {F_GATE_EDGE*10:.2f} to {F_max*10:.3f} MV/cm")
print(f"Initial voltage across stack = {bias:.3f} V (gate negative)")
print(f"Mass = {MASS} m_e; Nc = {Nc:.3e} cm^-3; v_th = {v_th:.3e} cm/s")
print(f"Capture cross-section = {sigma:.3e} cm2; drift = {DRIFT:.0e} cm/s")
print(f"Retrapping probability in sweep = {retrap:.4f}")
print(f"Tunnel-emptied layer = {front:.2f} nm = {front/D_NIT:.3f} of film "
      f"(attempts {NU_TUN:.0e} 1/s)")
print(f"Poole-Frenkel lowering if Coulombic = {pf:.3f} eV "
      f"(optical eps {EPS_OPT})")
print(f"Phonon-assisted tunnelling shift, best energy only = {pat*kT:.4f} eV")
print(f"Injected holes / trapped electrons = {hole_fraction:.2e} "
      f"(step {HOLE_STEP} eV)")
print(f"Tenfold change of nu moves E_d by {kT*np.log(10):.4f} eV")
print(f"Cell, {D_TUN} nm tunnel oxide, step {STEP} eV, nitride {D_CELL} nm:")
print(f"  escape rate / recapture rate = {escape_ratio:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
Trap band: 0.8 to 1.8 eV; nu = 1.0e+12 1/s
Temperature = 398.15 K; time = 1.0e+04 s
Filled traps = 5.0e+17 cm^-3 = 2.00e+12 cm^-2
Nitride 40.0 nm (eps 7.5); oxide 10.0 nm (eps 3.9)
kT = 0.03431 eV; ln(nu t) = 36.8414
Sharp demarcation energy E_d = 1.2640 eV
Shift / kT from quadrature = 0.57721566
Euler constant from harmonic sum = 0.57721566
Shift gamma kT = 0.01980 eV; exp(gamma) = 1.7811
Shifted edge = 1.2838 eV
Occupancy at E_d -2 kT = 0.00062
Occupancy at E_d -1 kT = 0.06599
Occupancy at E_d +0 kT = 0.36788
Occupancy at E_d +1 kT = 0.69220
Occupancy at E_d +2 kT = 0.87342
Occupancy at E_d +4 kT = 0.98185
Half-filled level = E_d + 0.3665 kT
10-90 % width = 3.0844 kT = 0.1058 eV
Standard deviation of edge = 0.0440 eV
Remaining fraction, sharp edge at E_d = 0.53598
Remaining fraction, shifted edge = 0.51617
Remaining fraction, quadrature = 0.51617
Remaining fraction, random emission = 0.5162
Remaining fraction at 1e+02 s = 0.67417
Remaining fraction at 1e+06 s = 0.35817
Loss per decade of time = 0.07900 of charge
Time with x=1 at shallow edge = 1.338e-02 s
Time with x=1 at deep edge = 6.087e+10 s
Law error at 5e10 s = 0.679 kT (x_b = 0.821)
Gaussian density: error ratio on halving kT = 8.48
Initial flat-band shift = 1.8930 V
Flat-band shift left: sharp 1.0146 V, true 0.9771 V
Emission current at 1e+04 s = 1.099e-12 A/cm2
Use temperature = 328.15 K; nu there = 6.793e+11 1/s
Equivalent use time: sharp 3.811e+07 s, true 4.310e+07 s
True use time = 1.367 years; factor 1.1310
Initial nitride field = 0.20 to 0.683 MV/cm
Initial voltage across stack = 2.150 V (gate negative)
Mass = 0.5 m_e; Nc = 1.356e+19 cm^-3; v_th = 1.753e+07 cm/s
Capture cross-section = 4.205e-15 cm2; drift = 1e+06 cm/s
Retrapping probability in sweep = 0.0357
Tunnel-emptied layer = 5.14 nm = 0.128 of film (attempts 1e+13 1/s)
Poole-Frenkel lowering if Coulombic = 0.314 eV (optical eps 4.0)
Phonon-assisted tunnelling shift, best energy only = 0.0251 eV
Injected holes / trapped electrons = 9.42e-04 (step 1.8 eV)
Tenfold change of nu moves E_d by 0.0790 eV
Cell, 4.0 nm tunnel oxide, step 1.05 eV, nitride 6.0 nm:
  escape rate / recapture rate = 1.5e-10
ALL CHECKS PASSED
```
